# McWhorter 1/f noise from independent tunnelling traps in an oxide, part 1

(Sections cited here and not found follow in the second part.)

## From one trap to the noise of the trapped charge

**Q.** I am told that electrons hopping in and out of oxide traps make a noise spectrum proportional to $1/f$. A trap that fills and empties at random has a definite time scale, and $1/f$ has none. Let us begin with one trap. What do you assume about it?

**A.** It holds zero or one electron, so its occupancy $N(t)$ is 0 or 1. An empty trap captures an electron with probability $r_c$ per unit time, and a full one emits it with probability $r_e$ per unit time. Both rates are constant, because the bias and temperature are steady, and the trap keeps no memory of earlier events. If $P(t)$ is the probability that it is full, then

$$\frac{\mathrm dP}{\mathrm dt}=r_c(1-P)-r_eP=r_c-(r_c+r_e)P .$$

Setting the derivative to zero gives the stationary value $p$. The deviation from $p$ decays exponentially:

$$p=\frac{r_c}{r_c+r_e},\qquad P(t)=p+[P(0)-p]\,e^{-t/\tau},\qquad \frac1\tau=r_c+r_e .$$

The two rates add because either process destroys the memory of the starting state.

**Q.** That is an average relaxation. Noise concerns fluctuations in the stationary state.

**A.** The same solution supplies their correlation. The product $N(0)N(t)$ is 1 when the trap is full at both times and 0 otherwise. It is full at time 0 with probability $p$, and given that, $P(0)=1$. For $t>0$,

$$\langle N(0)N(t)\rangle=p\,[p+(1-p)e^{-t/\tau}] .$$

Subtracting $\langle N\rangle^2=p^2$ leaves the covariance. A stationary covariance is even in time, so

$$C(t)=p(1-p)\,e^{-|t|/\tau}.$$

**Q.** Factors of two and four are easily lost in the next step. Which spectrum do you use?

**A.** The one-sided spectrum, defined for $f>0$ and normalised so that its integral over positive frequencies is the variance $C(0)$. With $\omega=2\pi f$ it is twice the two-sided Fourier transform. Evenness of $C$ supplies another factor of two:

$$S(f)=2\int_{-\infty}^{\infty}C(t)e^{-i\omega t}\,\mathrm dt=4\int_0^\infty C(t)\cos\omega t\,\mathrm dt .$$

The remaining integral is

$$\int_0^\infty e^{-t/\tau}\cos\omega t\,\mathrm dt=\mathrm{Re}\,\frac{1}{1/\tau+i\omega}=\frac{\tau}{1+\omega^2\tau^2},$$

and therefore

$$S(f)=4p(1-p)\frac{\tau}{1+\omega^2\tau^2}.$$

This is a Lorentzian: flat for $\omega\tau\ll1$ and falling as $1/f^2$ for $\omega\tau\gg1$. Its area is $4p(1-p)$ times $\frac{1}{2\pi}\int_0^\infty \tau\,\mathrm d\omega/(1+\omega^2\tau^2)=\frac14$, which returns $p(1-p)$, as the normalisation requires.

The formula was also tested on simulated switching traces. The mean empty time was 1 and the mean full time 0.5 in arbitrary units, with 20,000 traces of duration 60. At the 5th and 29th harmonics of the trace length, the simulated spectrum divided by the formula was 0.996 and 0.998, within the sampling error of about 1%.

**Q.** So one trap does not give $1/f$. Now you want to add many. Why may you add spectra, when what fluctuates is the total charge?

**A.** Let the total be $N_{\rm tot}=\sum_iN_i$. Its covariance contains a term for each pair $i,j$. If the traps switch independently, the terms with $i\ne j$ vanish and the covariances add. The Fourier transform is linear, so the spectra add too. Independence is an assumption here. Trapped charges repel one another, and the size of that effect must be estimated for a real device.

**Q.** The traps also differ in energy. One far above the Fermi level is nearly always empty, and one far below is nearly always full. How do you count those that matter?

**A.** Take the channel as a reservoir with one Fermi level $E_F$ and temperature $T$, and define

$$F(E)=\frac{1}{1+e^{(E-E_F)/kT}} .$$

In the simplest model an electron tunnels at constant energy. Capture needs a filled channel state and emission needs an empty one. With a common tunnelling rate $\nu$,

$$r_c=\nu F,\qquad r_e=\nu(1-F),\qquad p=F,\qquad \tau=\frac1\nu .$$

The relaxation time then does not depend on the trap's energy. The weight $p(1-p)$ becomes $F(1-F)$, which peaks at $E_F$ and has a width of a few $kT$. Differentiating the Fermi function gives $\mathrm dF/\mathrm dE=-F(1-F)/kT$, so

$$\int_{-\infty}^{\infty}F(1-F)\,\mathrm dE=-kT\int_{-\infty}^{\infty}\frac{\mathrm dF}{\mathrm dE}\,\mathrm dE=kT .$$

If the trap density $N_t$, per volume and per energy, is flat over several $kT$ around $E_F$, the energy integral gives $N_tkT$.

**Q.** You assumed that the channel has states at the energy of each trap. A semiconductor has a band edge.

**A.** That is a real restriction on the elastic model, and its cost will be sized for a device. For the moment $\nu$ describes a channel with states at all relevant energies.

**Q.** Then comes the depth. Why should the time grow exponentially with it?

**A.** Let $x$ be the distance from the channel interface into the oxide. An electron there has an energy $\Phi$ below the oxide's conduction band edge. With tunnelling mass $m$, its wavefunction obeys

$$-\frac{\hbar^2}{2m}\psi''+\Phi\psi=0,\qquad \psi\propto e^{-\kappa x},\qquad \kappa=\frac{\sqrt{2m\Phi}}{\hbar}.$$

The growing solution is rejected for an electron coming from the channel. The transition rate to a small trap at $x$ is proportional to the squared coupling, hence to $|\psi(x)|^2\propto e^{-2\kappa x}$. Thus

$$\tau(x)=\tau_0e^{x/\lambda},\qquad \lambda=\frac{1}{2\kappa}=\frac{\hbar}{2\sqrt{2m\Phi}} .$$

The 2 multiplying $\kappa$ comes from squaring the amplitude. The prefactor $\tau_0$ contains the details of the coupling at the interface.

For $\Phi=3.1$ eV and $m=0.42\,m_0$, rough values for electrons entering SiO$_2$ from silicon, $\lambda=0.0855$ nm. A separate calculation placed a trap site inside a discretised barrier of this height and found its level width from the coupling to the channel. The fall in width between depths of about 1 and 2 nm also gave 0.0855 nm.

**Q.** That is less than an atomic spacing. Can so short a length produce a wide range of times?

**A.** Its shortness is what makes the range wide. Let traps fill the oxide uniformly from $x=0$ to $x=d=3$ nm, and take $\tau_0=10^{-10}$ s. The longest time is

$$\tau_{\max}=\tau_0e^{d/\lambda}=10^{-10}\,{\rm s}\times e^{3/0.08553}\approx1.7\times10^5\ {\rm s}.$$

Three nanometres thus cover about fifteen decades in time.

**Q.** Show me how a uniform depth becomes $1/f$.

**A.** For a gate area $A$, there are $N_tA\,\mathrm dE\,\mathrm dx$ traps in an element of energy and depth. Adding their spectra and doing the energy integral gives the spectrum of the total trapped number:

$$S_N(f)=4N_tAkT\int_0^d\frac{\tau(x)}{1+\omega^2\tau(x)^2}\,\mathrm dx .$$

From $x=\lambda\ln(\tau/\tau_0)$ we have $\mathrm dx=\lambda\,\mathrm d\tau/\tau$. A uniform density in depth is a density proportional to $1/\tau$ in relaxation time. This factor cancels the $\tau$ in the numerator:

$$S_N=4N_tAkT\lambda\int_{\tau_0}^{\tau_{\max}}\frac{\mathrm d\tau}{1+\omega^2\tau^2}
=\frac{4N_tAkT\lambda}{\omega}\left[\arctan\omega\tau_{\max}-\arctan\omega\tau_0\right].$$

Define the dimensionless number $M=N_tAkT\lambda$ and use $\omega=2\pi f$:

$$S_N(f)=\frac{2M}{\pi f}\left[\arctan(2\pi f\tau_{\max})-\arctan(2\pi f\tau_0)\right].$$

When $1/\tau_{\max}\ll2\pi f\ll1/\tau_0$, the first arctangent approaches $\pi/2$ and the second approaches zero. Then

$$S_N(f)\simeq\frac{M}{f}=\frac{N_tAkT\lambda}{f}.$$

**Q.** The algebra is short, but where did the time scale go?

**A.** Put $u=\ln\omega\tau$. The contribution per unit of $u$ is proportional to

$$\frac{\omega\tau}{1+\omega^2\tau^2}=\frac{1}{e^{u}+e^{-u}}=\frac{1}{2\cosh u}.$$

It is largest at $\omega\tau=1$ and even in $u$. Changing the frequency moves this window along the axis of $\ln\tau$, where the traps are evenly spread, so the window holds the same number of them. What remains is the factor $1/\omega$ in front. The centre of the window lies at

$$x_f=\lambda\ln\frac{1}{\omega\tau_0}.$$

Half of the integral comes from $|u|<\ln(1+\sqrt2)\approx0.88$, because $\int_{-U}^{U}\mathrm du/(2\cosh u)=2\arctan e^U-\pi/2$ equals $\pi/4$ there. At a given frequency, half the noise in this model comes from a slice about $2\times0.88\,\lambda\approx0.15$ nm thick.

**Q.** An unlimited $1/f$ spectrum has infinite area. Does your variance diverge?

**A.** No, because the $1/f$ band ends on both sides. For $\omega\tau_{\max}\ll1$, $\arctan y\simeq y$ makes the spectrum flat:

$$S_N\to4M(\tau_{\max}-\tau_0).$$

For $\omega\tau_0\gg1$, $\arctan y\simeq\pi/2-1/y$ gives

$$S_N\to\frac{4M}{\omega^2}\left(\frac1{\tau_0}-\frac1{\tau_{\max}}\right).$$

Each trap's spectrum has area $p(1-p)$, so the total area is

$$\int_0^\infty S_N\,\mathrm df=N_tAkTd=M\frac d\lambda .$$

For $N_t=10^{17}$ cm$^{-3}$eV$^{-1}$, $A=10\ \mu{\rm m}^2=10^{-7}$ cm$^2$ and $kT=25.85$ meV at 300 K,

$$M=10^{17}\times0.02585\times10^{-7}\times8.553\times10^{-9}=2.21 .$$

The variance is $2.211\times3/0.08553=77.6$. Integrating the arctangent formula over frequency gave the same value.

**Q.** How close to $1/f$ is the spectrum inside the band?

**A.** The same expansions give, to leading order at each edge,

$$\frac{S_Nf}{M}\simeq1-\frac2\pi\left(\frac1{\omega\tau_{\max}}+\omega\tau_0\right).$$

A deviation of 1% relative to $M/f$ occurs at

$$f_{\rm low}=\frac{2}{0.01\pi}\frac1{2\pi\tau_{\max}}\approx5.9\times10^{-5}\ {\rm Hz},\qquad
f_{\rm high}=\frac{0.01\pi}{2}\frac1{2\pi\tau_0}=2.5\times10^7\ {\rm Hz}.$$

Outside this band the law fails gradually. At $10^{-6}$ Hz the spectrum is 0.52 of $M/f$, and at $10^9$ Hz it is 0.64. A direct sum over trap energies and depths agreed with the arctangent formula to within one part in $10^4$ at these two frequencies, at 1 Hz and at 1 kHz.

**Q.** You used a special pair of rates. If $\tau$ also depends on energy, does the result collapse?

**A.** Write $\tau=\tau_0g(E)e^{x/\lambda}$. The depth integral at fixed energy becomes

$$\frac\lambda\omega\left[\arctan(g\omega\tau_{\max})-\arctan(g\omega\tau_0)\right],$$

and it still tends to $\pi\lambda/(2\omega)$ if the frequency lies well inside the band for all energies that carry appreciable weight. The factor $g$ shifts the active depth by $-\lambda\ln g$ and leaves the plateau unchanged.

Detailed balance fixes $r_c/r_e=s\,e^{-(E-E_F)/kT}$, where $s$ is a constant degeneracy factor. Then $p$ is a Fermi function with its centre shifted by $kT\ln s$, and the integral of $p(1-p)$ remains $kT$.

Two other models were tested at 1 Hz. One doubled the capture rate because either spin may enter. The other kept the capture rate constant in energy and let emission grow as $e^{(E-E_F)/kT}$. With the elastic case, the ratios of $S_Nf$ to $M$ were 1.00000, 1.00000 and 0.99999.

**Q.** Then is uniform depth itself essential, or would any smooth distribution do?

**A.** It matters. Suppose the density is $N_te^{\eta x}$. Since $e^{\eta x}=(\tau/\tau_0)^a$ with $a=\eta\lambda$, substituting $u=\ln\omega\tau$ in the middle of the band gives

$$S_N\simeq\frac{4M}{\omega}(\omega\tau_0)^{-a}\int_{-\infty}^{\infty}\frac{e^{au}}{2\cosh u}\,\mathrm du .$$

For $|a|<1$ the integral converges to a number independent of frequency, so $S_N\propto f^{-(1+a)}$. A density that grows by a factor $e$ per nanometre has $a=0.0855$. The summed spectra at 1 and 10 Hz gave an exponent of 1.086. More traps at greater depth mean more slow traps, and the spectrum becomes steeper.

## From trapped charge to the noise of a transistor

**Q.** Let me restate what I accept. A trap at depth $x$ relaxes in $\tau=\tau_0e^{x/\lambda}$. Traps of density $N_t$ under area $A$ give $S_N=M/f$ inside the band, with $M=N_tAkT\lambda$. The noise at $\omega=2\pi f$ comes mainly from near $x_f=\lambda\ln(1/\omega\tau_0)$, with weight $1/(2\cosh u)$ in $u=\ln\omega\tau$. For your example $\lambda=0.0855$ nm, $\tau_0=10^{-10}$ s, $d=3$ nm and $M=2.21$ at 300 K. But nobody connects a wire to the trapped number. What does a transistor see?

**A.** Take an n-channel silicon transistor with an SiO$_2$ thickness $t_{\rm ox}=10$ nm, gate width $W=10\ \mu$m and length $L=1\ \mu$m. Ask how far the gate voltage must move to keep the channel charge unchanged when one more electron is trapped at $x$.

Spread its charge over the gate area as a sheet $-q/A$, and let the coordinate run from the channel to the gate. With the charge in the silicon fixed, the field between channel and sheet is fixed. Across the sheet, Gauss's law changes the field by $-q/(A\varepsilon)$, where $\varepsilon$ is the oxide permittivity. The gate potential relative to the channel is minus the integral of the field, so the changed field over the distance $t_{\rm ox}-x$ gives

$$\delta V=-\left(-\frac{q}{A\varepsilon}\right)(t_{\rm ox}-x)=\frac{q}{AC_{\rm ox}}\left(1-\frac{x}{t_{\rm ox}}\right),\qquad C_{\rm ox}=\frac{\varepsilon}{t_{\rm ox}} .$$

The sign is positive: a trapped electron raises the gate voltage needed for the same channel. Its effect vanishes for a charge at the gate.

**Q.** A trapped electron is a point, not a sheet.

**A.** Its effect on the channel is local, but the total charge it induces there is the same as for the sheet, by superposition of equal charges over the area, as long as the channel screens the charge linearly. Directly under the trap the channel density changes strongly, so this is an approximation. In a uniform channel at low drain voltage, the change in resistance is, to first order, the area average of the change in local sheet resistance. Position along the gate then drops out. This leading-order argument fails if one charge strongly blocks a narrow channel.

**Q.** Now the noise depends on depth twice, through $\tau$ and through the voltage step. Does $1/f$ survive?

Independent traps spread uniformly in depth give a trapped-number spectrum close to $M/f$ over a wide band, and an electron trapped at depth $x$ shifts the gate voltage by an amount that falls linearly with $x$. It remains to see whether $1/f$ survives this depth dependence, how large the voltage and current noise are, and what the model's assumptions cost, including that of channel states at every trap energy.
